# Child's law with effective mass for a ballistic semiconductor region: a program that tests the result

```python
"""
Result under test (atomic units): the space-charge-limited current density of
collisionless electrons that start at rest in an undoped planar region is
    J = kappa/(9 pi) * sqrt(2/m) * V**1.5 / L**2
kappa: relative permittivity, m: effective mass, V: potential drop between the
planes, L: their distance.  phi: local potential, zero at the emitter plane.
The program also sizes effects that this law leaves out, for a GaAs-like region.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
TIME_PS = sc.physical_constants["atomic unit of time"][0] * 1e12
CURRENT = sc.physical_constants["atomic unit of current"][0]
KA_CM2 = CURRENT / (BOHR_NM * 1e-7) ** 2 / 1e3
PER_CM3 = 1 / (BOHR_NM * 1e-7) ** 3
SPEED = BOHR_NM * 1e-9 / (TIME_PS * 1e-12)           # m/s
FIELD = HARTREE / (BOHR_NM * 1e-7) / 1e6             # MV/cm
KELVIN = sc.k / sc.e / HARTREE                       # hartree per kelvin

# Chosen geometry and rough typical material values
length_nm, drop_eV, temperature = 50.0, 0.2, 77.0
m, kappa = 0.067, 12.9
doping_cm3, residual_cm3 = 1e18, 1e15
phonon_eV, emission_ps = 0.036, 0.15
alpha_per_eV, valley_eV, breakdown_MVcm = 0.6, 0.29, 0.4
L, V = length_nm / BOHR_NM, drop_eV / HARTREE


def child(drop, length, mass, kap):
    return kap / (9 * np.pi) * np.sqrt(2 / mass) * drop ** 1.5 / length ** 2


J = child(V, L, m, kappa)

# --- Symbolic check that the potential profile solves Poisson's equation
x_, L_, V_, m_, k_ = sp.symbols("x L V m kappa", positive=True)
phi_ = V_ * (x_ / L_) ** sp.Rational(4, 3)
J_ = k_ / (9 * sp.pi) * sp.sqrt(2 / m_) * V_ ** sp.Rational(3, 2) / L_ ** 2
source_ = 4 * sp.pi * J_ / (k_ * sp.sqrt(2 * phi_ / m_))
assert sp.simplify(sp.diff(phi_, x_, 2) / source_ - 1) == 0
assert sp.limit(sp.diff(phi_, x_), x_, 0) == 0

# --- SI form of the law against the atomic-unit form
J_SI = (4 / 9 * kappa * sc.epsilon_0 * np.sqrt(2 * sc.e / (m * sc.m_e))
        * drop_eV ** 1.5 / (length_nm * 1e-9) ** 2)
assert abs(J_SI / 1e7 / (J * KA_CM2) - 1) < 1e-6


# --- Charge sheets moving in time; permittivity/(charge) set to one here.
# At each step the emitter releases the charge that cancels its surface field.
def sheet_simulation(drop, length, mass, dt=0.004):
    transit_scale = length * np.sqrt(mass / drop) * 2
    steps = int(13 * transit_scale / dt)
    average_from = int(9 * transit_scale / dt)
    x, v, q = np.zeros(0), np.zeros(0), np.zeros(0)
    emitted = 0.0
    for step in range(1, steps + 1):
        drop_now = drop * min(1.0, step * dt / (3 * transit_scale))
        surface_field = (drop_now - np.dot(q, length - x)) / length
        if surface_field > 0:
            x = np.concatenate(([0.0], x))
            v = np.concatenate(([0.0], v))
            q = np.concatenate(([surface_field], q))
            if step > average_from:
                emitted += surface_field
            surface_field = 0.0
        acceleration = (surface_field + np.cumsum(q) - q / 2) / mass
        x = x + v * dt + acceleration * dt ** 2 / 2
        v = v + acceleration * dt
        inside = x < length
        x, v, q = x[inside], v[inside], q[inside]
    near_emitter = q[x < length / 8].sum() / q.sum()
    return emitted / ((steps - average_from) * dt), near_emitter


sim_short, _ = sheet_simulation(1.0, 1.0, 1.0)
sim_long, near_fraction = sheet_simulation(1.0, 2.0, 1.0)
sim_light, _ = sheet_simulation(1.0, 1.0, 0.25)
unit_kappa = 4 * np.pi                               # makes permittivity one
sim_ratios = [sim_short / child(1, 1, 1, unit_kappa),
              sim_long / child(1, 2, 1, unit_kappa),
              sim_light / child(1, 1, 0.25, unit_kappa)]
assert max(abs(r - 1) for r in sim_ratios) < 0.01    # finite time step
sim_exponent = np.log(sim_long / sim_short) / np.log(2)
assert abs(sim_exponent + 2) < 0.02
assert abs(near_fraction - 0.5) < 0.01


# --- Positive emitter field: the current that fits the same V and L
def length_for(current, field0):
    def integrand(u):
        phi = V * u ** 4
        return 4 * V * u ** 3 / np.sqrt(
            field0 ** 2 + 8 * np.pi * current / kappa * np.sqrt(2 * m * phi))
    return quad(integrand, 0, 1, epsabs=0, epsrel=1e-9)[0]


field_fractions = [0.0, 0.25, 0.5, 0.75]
current_fractions = [brentq(lambda r: length_for(r * J, f * V / L) / L - 1,
                            1e-3, 1.5) for f in field_fractions]
assert abs(current_fractions[0] - 1) < 1e-6
assert np.all(np.diff(current_fractions) < 0)

# --- Speed, transit time and time spent above the phonon energy
v_end = np.sqrt(2 * V / m)
transit = 3 * L / v_end
phonon = phonon_eV / HARTREE
x_phonon = L * (phonon / V) ** 0.75
time_above = transit * (1 - (phonon / V) ** 0.25)


def slowness(x):
    return 1 / np.sqrt(2 * V * (x / L) ** (4 / 3) / m)


assert abs(quad(slowness, 0, L)[0] / transit - 1) < 1e-5
assert abs(quad(slowness, x_phonon, L)[0] / time_above - 1) < 1e-6

# --- Nonparabolic band: K(1+alpha K) = p**2/(2m)
alpha = alpha_per_eV * HARTREE


def momentum(K):
    return np.sqrt(2 * m * K * (1 + alpha * K))


band_integral = quad(lambda u: 4 * V * u ** 3 / np.sqrt(momentum(V * u ** 4)),
                     0, 1)[0]
J_band = kappa / (8 * np.pi * L ** 2) * band_integral ** 2


def poisson(x, y):
    speed = momentum(y[0]) / (m * (1 + 2 * alpha * y[0]))
    return [y[1], 4 * np.pi * J_band / (kappa * speed)]


K_start = 1e-4 * V
x_start = np.sqrt(child(K_start, 1.0, m, kappa) / J_band)
path = solve_ivp(poisson, (x_start, L), [K_start, 4 * K_start / (3 * x_start)],
                 rtol=1e-9, atol=1e-14)
assert path.success and abs(path.y[0, -1] / V - 1) < 1e-4


# --- Warm, degenerate injection over a barrier top located at x = 0
# Here L and V run from the barrier top to the collector plane, so the undoped
# layer is wider than L while a barrier exists.  Electrons injected by the
# collector are left out, and the bands inside the contacts are taken as flat.
def unit_nodes(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (nodes + 1) / 2, weights / 2


u, wu = unit_nodes(120)
s, ws = unit_nodes(240)


def supply(mu, kT):
    top = max(mu, 0) + 40 * kT
    energy = top * s ** 2
    weight = (2 * top * s * ws * m * kT / (2 * np.pi ** 2)
              * np.logaddexp(0, (mu - energy) / kT))
    return energy, weight


def momentum_flux_gain(phi, mu, kT):
    energy, weight = supply(mu, kT)
    phi = np.atleast_1d(phi)[:, None]
    gain = phi / (np.sqrt(energy + phi) + np.sqrt(energy))
    return np.sqrt(2 * m) * (gain * weight).sum(axis=1)


def warm_length(mu, kT):
    flux = momentum_flux_gain(V * u ** 4, mu, kT)
    return np.sum(4 * V * u ** 3 * wu / np.sqrt(8 * np.pi * flux / kappa))


def warm_current(length, kT):
    eta = brentq(lambda e: np.log(warm_length(e * kT, kT) / length), -20, 400)
    return supply(eta * kT, kT)[1].sum(), eta * kT


kT = temperature * KELVIN
kT_room = 300 * KELVIN
# density from a direct phase-space integral against the slope of the flux
phi_t, mu_t = 0.05 / HARTREE, 0.03 / HARTREE
top_t = mu_t + 40 * kT
k_low, k_high = np.sqrt(2 * m * phi_t), np.sqrt(2 * m * (phi_t + top_t))
kx = k_low + (k_high - k_low) * s
kp = np.sqrt(2 * m * top_t) * s
occupied = expit((mu_t + phi_t - (kx[:, None] ** 2 + kp ** 2) / (2 * m)) / kT)
density_direct = (2 / (2 * np.pi) ** 3 * (k_high - k_low)
                  * np.sqrt(2 * m * top_t)
                  * np.sum(ws[:, None] * ws * 2 * np.pi * kp * occupied))
h = 1e-3 * phi_t
density_slope = (momentum_flux_gain(phi_t + h, mu_t, kT)[0]
                 - momentum_flux_gain(phi_t - h, mu_t, kT)[0]) / (2 * h)
assert abs(density_slope / density_direct - 1) < 1e-4
# a very long and cold region must return to the zero-velocity law
cold_ratio = (warm_current(1e4 * L, 1e-5 * kT)[0]
              / child(V, 1e4 * L, m, kappa))
assert 1 < cold_ratio < 1.02

J_warm, mu_warm = warm_current(L, kT)
J_warm_double, _ = warm_current(2 * L, kT)
J_room, mu_room = warm_current(L, kT_room)
warm_exponent = np.log(J_warm_double / J_warm) / np.log(2)


def contact_level(thermal):
    def density(level):
        top = max(level, 0) + 40 * thermal
        energy = top * s ** 2
        return ((2 * m) ** 1.5 / (2 * np.pi ** 2)
                * np.sum(2 * top * s * ws * np.sqrt(energy)
                         * expit((level - energy) / thermal)))
    return brentq(lambda e: density(e) * PER_CM3 / doping_cm3 - 1,
                  -0.2 / HARTREE, 0.5 / HARTREE)


level, level_room = contact_level(kT), contact_level(kT_room)
barrier_free_length = warm_length(level, kT)
bias = V - (level - mu_warm)
collector_reach = L * (1 - (1 - level / V) ** 0.75)


# --- Phonon events for electrons that start at rest and follow the Child profile:
# emission above threshold, absorption everywhere
def phonon_events(thermal):
    quanta = 1 / np.expm1(phonon / thermal)
    return (time_above * (1 + quanta) + transit * quanta) * TIME_PS / emission_ps


events, events_room = phonon_events(kT), phonon_events(kT_room)

# --- Wave scale: distance from the emitter at which p*x equals hbar
x_wave = L * (2 * m * V * L ** 2) ** (-0.3)
phi_wave = V * (x_wave / L) ** (4 / 3)
assert abs(np.sqrt(2 * m * phi_wave) * x_wave - 1) < 1e-10
field_end = 4 * V / (3 * L)
mean_density = kappa * field_end / (4 * np.pi * L)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Region length", length_nm, "nm")
show("Potential drop between planes", drop_eV, "V")
show("Temperature", temperature, "K")
show("Effective mass", m, "electron masses")
show("Relative permittivity", kappa)
show("Child current density", J, "atomic units")
show("Child current density", J * KA_CM2, "kA/cm2")
show("Child current at twice the length",
     child(V, 2 * L, m, kappa) * KA_CM2, "kA/cm2")
show("Speed at collector", v_end * SPEED, "m/s")
show("Transit time", transit * TIME_PS, "ps")
show("Field at collector", field_end * FIELD, "MV/cm")
show("Density at collector", J / v_end * PER_CM3, "cm^-3")
show("Mean density", mean_density * PER_CM3, "cm^-3")
for name, ratio in zip(("L=1,m=1", "L=2,m=1", "L=1,m=0.25"), sim_ratios):
    show(f"Sheet simulation / Child law, {name}", ratio, digits=5)
show("Length exponent from simulation", sim_exponent)
show("Simulated charge fraction in first eighth", near_fraction)
for f, r in zip(field_fractions, current_fractions):
    show(f"J/J_Child at emitter field {f} V/L", r)
show("Warm current, 77 K", J_warm * KA_CM2, "kA/cm2")
show("Warm current / Child, 77 K", J_warm / J)
show("Warm current at twice the length, 77 K", J_warm_double * KA_CM2, "kA/cm2")
show("Warm length exponent, 50 to 100 nm", warm_exponent)
show("Warm current / Child, 300 K", J_room / J)
show("Cold long-region current / Child", cold_ratio, digits=5)
show("Contact doping", doping_cm3, "cm^-3")
show("Thermal energy, 77 K", kT * HARTREE, "eV")
show("Contact Fermi level above band edge, 77 K", level * HARTREE, "eV")
show("Fermi level above barrier top, 77 K", mu_warm * HARTREE, "eV")
show("Contact Fermi level above band edge, 300 K", level_room * HARTREE, "eV")
show("Fermi level above barrier top, 300 K", mu_room * HARTREE, "eV")
show("Flat-band length at which barrier vanishes, 77 K", barrier_free_length * BOHR_NM, "nm")
show("Bias between Fermi levels, 77 K", bias * HARTREE, "V")
show("Reach of collector electrons", collector_reach * BOHR_NM, "nm")
show("Phonon energy (rough)", phonon_eV, "eV")
show("Phonon emission time (rough)", emission_ps, "ps")
show("Time above phonon energy", time_above * TIME_PS, "ps")
show("Expected phonon events for start at rest, 77 K", events)
show("Fraction without phonon event for start at rest, 77 K", np.exp(-events))
show("Expected phonon events for start at rest, 300 K", events_room)
show("Fraction without phonon event for start at rest, 300 K", np.exp(-events_room))
show("Nonparabolicity (rough)", alpha_per_eV, "1/eV")
show("Nonparabolic current / Child", J_band / J)
show("Wave length scale at emitter", x_wave * BOHR_NM, "nm")
show("Potential at that distance", phi_wave * HARTREE, "V")
show("Residual doping (rough)", residual_cm3, "cm^-3")
show("Residual doping / mean density", residual_cm3 / (mean_density * PER_CM3))
show("Upper valley energy (rough)", valley_eV, "eV")
show("Potential drop / upper valley energy", drop_eV / valley_eV)
show("Breakdown field (rough)", breakdown_MVcm, "MV/cm")
show("Child-law collector field / breakdown field", field_end * FIELD / breakdown_MVcm)
print("success")
```

Running it gives:

```
Region length: 50 nm
Potential drop between planes: 0.2 V
Temperature: 77 K
Effective mass: 0.067 electron masses
Relative permittivity: 12.9
Child current density: 1.759e-09 atomic units
Child current density: 416.1 kA/cm2
Child current at twice the length: 104 kA/cm2
Speed at collector: 1.025e+06 m/s
Transit time: 0.1464 ps
Field at collector: 0.05333 MV/cm
Density at collector: 2.535e+16 cm^-3
Mean density: 7.604e+16 cm^-3
Sheet simulation / Child law, L=1,m=1: 0.99812
Sheet simulation / Child law, L=2,m=1: 0.99906
Sheet simulation / Child law, L=1,m=0.25: 0.99625
Length exponent from simulation: -1.999
Simulated charge fraction in first eighth: 0.5
J/J_Child at emitter field 0.0 V/L: 1
J/J_Child at emitter field 0.25 V/L: 0.9134
J/J_Child at emitter field 0.5 V/L: 0.6976
J/J_Child at emitter field 0.75 V/L: 0.3873
Warm current, 77 K: 709 kA/cm2
Warm current / Child, 77 K: 1.704
Warm current at twice the length, 77 K: 161 kA/cm2
Warm length exponent, 50 to 100 nm: -2.139
Warm current / Child, 300 K: 1.976
Cold long-region current / Child: 1.0059
Contact doping: 1e+18 cm^-3
Thermal energy, 77 K: 0.006635 eV
Contact Fermi level above band edge, 77 K: 0.05374 eV
Fermi level above barrier top, 77 K: 0.03411 eV
Contact Fermi level above band edge, 300 K: 0.04188 eV
Fermi level above barrier top, 300 K: 0.01013 eV
Flat-band length at which barrier vanishes, 77 K: 34.19 nm
Bias between Fermi levels, 77 K: 0.1804 V
Reach of collector electrons: 10.46 nm
Phonon energy (rough): 0.036 eV
Phonon emission time (rough): 0.15 ps
Time above phonon energy: 0.05104 ps
Expected phonon events for start at rest, 77 K: 0.3461
Fraction without phonon event for start at rest, 77 K: 0.7075
Expected phonon events for start at rest, 300 K: 0.7753
Fraction without phonon event for start at rest, 300 K: 0.4606
Nonparabolicity (rough): 0.6 1/eV
Nonparabolic current / Child: 0.9756
Wave length scale at emitter: 6.542 nm
Potential at that distance: 0.01329 V
Residual doping (rough): 1e+15 cm^-3
Residual doping / mean density: 0.01315
Upper valley energy (rough): 0.29 eV
Potential drop / upper valley energy: 0.6897
Breakdown field (rough): 0.4 MV/cm
Child-law collector field / breakdown field: 0.1333
success
```
